**Converting an electronegativity slope into a pinning factor**

The program examines $S=S_X/A$, where $S_X$ is the barrier slope in eV per Pauling unit, $A$ is the work-function slope for the same metals, and $S$ is the dimensionless pinning factor. It solves the interface charge balance numerically, with Fermi occupation and a discretized Poisson equation, and asserts agreement with $S=1/(1+\gamma)$, where $\gamma=e^2D\delta/\varepsilon_g$ for a state density $D$ at distance $\delta$ across permittivity $\varepsilon_g$. For metals on a line with $A=2.3$ eV per unit, a slope of 1.0 eV per unit corresponds to $S=0.435$, while a contact without interface states gives a slope of 2.3. The program also asserts that an $A$ fitted to the same metals recovers $S$ for three selections of rough metal data. For the gate-metal selection $A$ is 0.85 with the electronegativities listed, and using 2.3 instead would give $S=0.161$. Further assertions cover the formulas for image-force lowering, the field drop across the interface region and the tunnelling exponent. The output also gives estimates for fixed gate voltage, energy-dependent state density, the temperature of the Fermi occupation, fixed charge and a metal-dependent dipole. The estimate for fixed gate voltage, a slope of 0.832 eV per unit, is too low because it counts the oxide-field drop $eF\delta$ over the 0.3 nm interface region twice. Counted once, the slope is about 0.86, or 0.87 when the lowering acts back on the field.

## Program and output

```python
"""
Result under test: a barrier slope S_X (eV per Pauling unit) is converted to the
dimensionless pinning factor S = d(barrier)/d(work function) by S = S_X / A,
where A = d(work function)/d(electronegativity) for the SAME metals.
Interface-state model: S = 1/(1 + gamma), gamma = e^2 D delta / eps_gap.
barrier : metal Fermi level to oxide conduction edge, eV
D       : interface-state density, 1/(eV nm^2); delta: gap width, nm
CNL     : charge neutrality level of the interface states
Lengths are in nm, energies in eV, fields in V/nm (1 V/nm = 10 MV/cm).
Material inputs are rough typical values, not precise measurements.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

E_OVER_EPS0 = const.e / const.epsilon_0 * 1e9       # V nm
K_B = const.k / const.e                             # eV/K

# Rough hafnium-dioxide and interface parameters
affinity, band_gap, cnl_depth = 2.5, 5.8, 4.6
delta, eps_gap = 0.3, 3.0
eps_static, eps_optical = 20.0, 4.0
thickness, field = 10.0, 0.1
breakdown_field, tunnel_mass = 0.4, 0.15
cnl_barrier = cnl_depth - affinity

# Rough trend line and the slope read from a barrier plot
A_trend, trend_offset = 2.3, 0.3
slope_read = 1.0
S_read = slope_read / A_trend
gamma_read = 1 / S_read - 1
D_read = gamma_read * eps_gap / (E_OVER_EPS0 * delta)

# Rough Pauling electronegativity and work function (eV)
metals = {
    "Ca": (1.0, 2.9), "Mg": (1.3, 3.7), "Al": (1.6, 4.2),
    "Ti": (1.5, 4.3), "Ta": (1.5, 4.3), "Mo": (2.2, 4.6),
    "W": (2.4, 4.6), "Ni": (1.9, 5.1), "Pd": (2.2, 5.2),
    "Pt": (2.3, 5.6), "Au": (2.5, 5.1)}
metal_sets = {
    "near trend": ["Ca", "Mg", "Al", "Ni", "Pt"],
    "gate metals": ["Al", "Ti", "Ta", "Mo", "W", "Ni", "Pd", "Pt", "Au"],
    "all listed": list(metals)}


def gap_drop(sheet_number, oxide_field=0.0, cells=30):
    """Potential of the state sheet above the metal, from discretized Poisson."""
    step = delta / cells
    matrix = np.zeros((cells, cells))
    source = np.zeros(cells)
    for i in range(cells - 1):
        matrix[i, i] = -2.0
        matrix[i, i + 1] = 1.0
        if i > 0:
            matrix[i, i - 1] = 1.0
    matrix[-1, -1], matrix[-1, -2] = eps_gap / step, -eps_gap / step
    source[-1] = E_OVER_EPS0 * sheet_number + eps_static * oxide_field
    return np.linalg.solve(matrix, source)[-1]


depth_all = np.linspace(0.0, band_gap, 2321)
depth_neutral = np.linspace(cnl_barrier, band_gap, 2001)


def solve_barrier(work_function, D, oxide_field=0.0, temperature=300.0,
                  curvature=0.0):
    """Self-consistent barrier; curvature (1/eV^2) makes D grow off the CNL."""
    def density(depth):
        return D * (1 + curvature * (depth - cnl_barrier) ** 2)
    neutral_filling = trapezoid(density(depth_neutral), depth_neutral)

    def mismatch(barrier):
        occupation = expit((depth_all - barrier) / (K_B * temperature))
        filling = trapezoid(density(depth_all) * occupation, depth_all)
        drop = gap_drop(neutral_filling - filling, oxide_field)
        return barrier - (work_function - affinity - drop)
    return brentq(mismatch, -1.0, 7.0, xtol=1e-12)


def fit_slope(x, y):
    return np.polyfit(x, y, 1)[0]


# Barrier formula against the self-consistent solution, several densities
largest_error = 0.0
for D in (0.2 * D_read, D_read, 4 * D_read):
    S_formula = 1 / (1 + E_OVER_EPS0 * D * delta / eps_gap)
    for _, phi in metals.values():
        predicted = cnl_barrier + S_formula * (phi - cnl_depth)
        largest_error = max(largest_error, abs(solve_barrier(phi, D) - predicted))
assert largest_error < 1e-5      # finite gap edges and energy grid

# Metals on the trend line must return the slope that was read
x_line = np.array([1.5, 1.7, 1.9, 2.1, 2.3])
phi_line = trend_offset + A_trend * x_line
barrier_line = np.array([solve_barrier(p, D_read) for p in phi_line])
slope_back = fit_slope(x_line, barrier_line)
assert abs(slope_back - slope_read) < 1e-5
slope_unpinned = fit_slope(x_line, [solve_barrier(p, 0.0) for p in phi_line])
assert abs(slope_unpinned - A_trend) < 1e-8

# Real metal selections: same-metal conversion and 2.3 used for every set
set_results = {}
for label, names in metal_sets.items():
    x = np.array([metals[n][0] for n in names])
    phi = np.array([metals[n][1] for n in names])
    barriers = np.array([solve_barrier(p, D_read) for p in phi])
    A_set, slope_set = fit_slope(x, phi), fit_slope(x, barriers)
    S_same, S_universal = slope_set / A_set, slope_set / A_trend
    assert abs(S_same - S_read) < 1e-4
    set_results[label] = (A_set, slope_set, S_same, S_universal)
assert abs(set_results["near trend"][0] - A_trend) < 0.3
assert set_results["gate metals"][0] < 1.0
assert abs(set_results["gate metals"][3] - S_read) > 0.1


# Image-force lowering: maximum of the barrier profile against its formula
def image_lowering(f):
    return np.sqrt(E_OVER_EPS0 * f / (4 * np.pi * eps_optical))


image_search = minimize_scalar(
    lambda x: E_OVER_EPS0 / (16 * np.pi * eps_optical * x) + field * x,
    bounds=(0.05, 10.0), method="bounded", options={"xatol": 1e-9})
assert abs(image_search.fun - image_lowering(field)) < 1e-8

# Field drop across the interface gap, screened by the states
phi_low, phi_high = phi_line[0], phi_line[-1]
gap_lowering = barrier_line[0] - solve_barrier(phi_low, D_read, field)
gap_formula = S_read * eps_static * field * delta / eps_gap
assert abs(gap_lowering - gap_formula) < 1e-5

# Apparent slope at one gate voltage: the higher barrier sees a higher field.
# Both lowerings include e*field*delta, so this estimate of the slope is too low.
field_high = field + (barrier_line[-1] - barrier_line[0]) / thickness
seen_low = solve_barrier(phi_low, D_read, field) - image_lowering(field)
seen_high = (solve_barrier(phi_high, D_read, field_high)
             - image_lowering(field_high))
slope_fixed_voltage = (seen_high - seen_low) / (x_line[-1] - x_line[0])
assert slope_fixed_voltage < slope_read

# State density doubling 1 eV from the CNL, and Fermi occupation at 400 K
curved = [solve_barrier(p, D_read, curvature=1.0) for p in phi_line]
slope_curved = fit_slope(x_line, curved)
hot = solve_barrier(phi_high, D_read, temperature=400.0, curvature=1.0)
temperature_shift = hot - curved[-1]

# Fixed charge 1e12 cm^-2 at the silicon side, and a chemical dipole
fixed_charge_shift = E_OVER_EPS0 * 1e12 * 1e-14 * thickness / eps_static
dipole_slope = 0.3
S_dipole_low = (slope_read - dipole_slope) / A_trend
S_dipole_high = (slope_read + dipole_slope) / A_trend

# Tunnelling exponent through the lowest barrier of the trend-line metals
wave_factor = np.sqrt(2 * tunnel_mass * const.m_e * const.e) / const.hbar * 1e-9
low_barrier = barrier_line[0]
exponent = 2 * wave_factor * quad(
    lambda x: np.sqrt(low_barrier - field * x), 0, thickness)[0]
exponent_formula = 4 * wave_factor / (3 * field) * (
    low_barrier ** 1.5 - (low_barrier - field * thickness) ** 1.5)
assert abs(exponent / exponent_formula - 1) < 1e-8

silicon_gap = 1.1
print("INPUTS (rough typical values)")
print(f"oxide affinity {affinity} eV, gap {band_gap} eV")
print(f"CNL below vacuum {cnl_depth} eV, CNL barrier {cnl_barrier:.1f} eV")
print(f"interface gap {delta} nm, relative permittivity {eps_gap}")
print(f"oxide permittivity: static {eps_static}, optical {eps_optical}")
print(f"oxide thickness {thickness} nm, field {field*10:.1f} MV/cm")
print(f"trend: work function = {trend_offset} + {A_trend} X eV")
print(f"slope read from plot {slope_read:.2f} eV per unit")
print("CONVERSION")
print(f"pinning factor S {S_read:.3f}")
print(f"gamma {gamma_read:.2f}")
print(f"state density D {D_read*1e14:.2e} per eV per cm2")
print(f"slope from self-consistent barriers {slope_back:.4f} eV per unit")
print(f"slope with no states {slope_unpinned:.4f} eV per unit")
print(f"largest error of barrier formula {largest_error:.1e} eV")
print(f"effective shift for {silicon_gap} eV change {S_read*silicon_gap:.2f} eV")
print(f"change needed for {silicon_gap} eV shift {silicon_gap/S_read:.2f} eV")
print("TREND-LINE METALS: X, work function eV, barrier eV")
for x, p, b in zip(x_line, phi_line, barrier_line):
    print(f"{x:.1f}  {p:.2f}  {b:.3f}")
print("ROUGH METAL DATA: X, work function eV, model barrier eV")
for name, (x, p) in metals.items():
    print(f"{name:2s}  {x:.1f}  {p:.1f}  {solve_barrier(p, D_read):.2f}")
print("SETS: A, barrier slope (eV per unit); S same metals, S using 2.3")
for label, (a, s, same, universal) in set_results.items():
    print(f"{label}: {a:.2f}, {s:.2f}; {same:.3f}, {universal:.3f}")
    print(f"  S if the slope read were 1.0: {slope_read/a:.2f}")
print("NEGLECTED EFFECTS")
print(f"image-force lowering {image_lowering(field):.3f} eV")
print(f"interface-gap field lowering {gap_lowering:.3f} eV")
print(f"field at high-barrier metal {field_high*10:.2f} MV/cm")
print(f"low estimate of slope at fixed gate voltage {slope_fixed_voltage:.3f} eV per unit")
print(f"S wrongly taken from that slope {slope_fixed_voltage/A_trend:.3f}")
print(f"slope, D doubled 1 eV from CNL {slope_curved:.3f} eV per unit")
print(f"barrier shift 300 to 400 K {temperature_shift*1000:.3f} meV")
print(f"oxide part of flat-band shift, 1e12 cm-2 fixed charge {fixed_charge_shift:.3f} V")
print(f"S for dipole part of barrier slope +/-{dipole_slope} eV per unit: "
      f"{S_dipole_low:.2f} to {S_dipole_high:.2f}")
print(f"tunnelling exponent {exponent:.1f} (mass {tunnel_mass} m_e)")
print(f"field / rough breakdown field {field/breakdown_field:.2f}")
print("verified")
```

Running it gives:

```
INPUTS (rough typical values)
oxide affinity 2.5 eV, gap 5.8 eV
CNL below vacuum 4.6 eV, CNL barrier 2.1 eV
interface gap 0.3 nm, relative permittivity 3.0
oxide permittivity: static 20.0, optical 4.0
oxide thickness 10.0 nm, field 1.0 MV/cm
trend: work function = 0.3 + 2.3 X eV
slope read from plot 1.00 eV per unit
CONVERSION
pinning factor S 0.435
gamma 1.30
state density D 7.18e+13 per eV per cm2
slope from self-consistent barriers 1.0000 eV per unit
slope with no states 2.3000 eV per unit
largest error of barrier formula 1.4e-14 eV
effective shift for 1.1 eV change 0.48 eV
change needed for 1.1 eV shift 2.53 eV
TREND-LINE METALS: X, work function eV, barrier eV
1.5  3.75  1.730
1.7  4.21  1.930
1.9  4.67  2.130
2.1  5.13  2.330
2.3  5.59  2.530
ROUGH METAL DATA: X, work function eV, model barrier eV
Ca  1.0  2.9  1.36
Mg  1.3  3.7  1.71
Al  1.6  4.2  1.93
Ti  1.5  4.3  1.97
Ta  1.5  4.3  1.97
Mo  2.2  4.6  2.10
W   2.4  4.6  2.10
Ni  1.9  5.1  2.32
Pd  2.2  5.2  2.36
Pt  2.3  5.6  2.53
Au  2.5  5.1  2.32
SETS: A, barrier slope (eV per unit); S same metals, S using 2.3
near trend: 2.11, 0.92; 0.435, 0.399
  S if the slope read were 1.0: 0.47
gate metals: 0.85, 0.37; 0.435, 0.161
  S if the slope read were 1.0: 1.18
all listed: 1.30, 0.57; 0.435, 0.246
  S if the slope read were 1.0: 0.77
NEGLECTED EFFECTS
image-force lowering 0.190 eV
interface-gap field lowering 0.087 eV
field at high-barrier metal 1.80 MV/cm
low estimate of slope at fixed gate voltage 0.832 eV per unit
S wrongly taken from that slope 0.362
slope, D doubled 1 eV from CNL 0.975 eV per unit
barrier shift 300 to 400 K -0.366 meV
oxide part of flat-band shift, 1e12 cm-2 fixed charge 0.090 V
S for dipole part of barrier slope +/-0.3 eV per unit: 0.30 to 0.57
tunnelling exponent 43.7 (mass 0.15 m_e)
field / rough breakdown field 0.25
verified
```
